# Counting k.p states for band velocities in a cosine potential: verification in Python

```python
"""k.p interpolation of the bands of V(x) = V0 cos(G x), G = 2 pi / a.

Result under test: the matrix
    H_nm(k) = (E_n + hbar^2 k^2 / 2m) delta_nm + (hbar^2 k / m) P_nm,
built from zone-centre energies E_n and momentum elements hbar P_nm only,
gives the bands; the program finds how many of the lowest zone-centre states
give the velocity at k = pi/(2a) within one percent.
Units inside: eV, nm.  kin = hbar^2/m in eV nm^2.  Bands are numbered from 0.
The reference is a transfer matrix obtained by integration over one period.
Its velocities come from a finite difference and are good to about one part in
a million, so printed velocity errors near that size are not truncation errors
alone.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import toeplitz
from scipy.optimize import brentq
from scipy.special import mathieu_a, mathieu_b

period = 10.0          # nm
depth = 0.12           # eV, amplitude V0
mass_ratio = 0.08      # mean mass / electron mass
G = 2 * np.pi / period
k_edge = np.pi / period
k_half = k_edge / 2
kin = sc.hbar**2 / (mass_ratio * sc.m_e) / sc.e * 1e18
E_a = kin * k_edge**2 / 2
hbar_eVs = sc.hbar / sc.e
to_cm_s = 1e-7 / hbar_eVs          # slope dE/dk in eV nm -> cm/s
N_MAX = 15


def plane_wave_H(k, V0=depth, J=20):
    j = np.arange(-J, J + 1)
    off = np.full(2 * J, V0 / 2)
    return np.diag(kin * (k + G * j)**2 / 2) + np.diag(off, 1) + np.diag(off, -1)


def plane_wave_band(k, band, V0=depth):
    """Energy and slope from a full calculation at k."""
    E, C = np.linalg.eigh(plane_wave_H(k, V0))
    j = np.arange(-20, 21)
    return E[band], kin * np.sum(C[:, band]**2 * (k + G * j))


def zone_centre(V0=depth):
    """Energies, states and P, with neighbouring P elements made positive."""
    E, C = np.linalg.eigh(plane_wave_H(0.0, V0))
    gj = G * np.arange(-20, 21)
    for n in range(1, len(E)):
        if C[:, n - 1] @ (gj * C[:, n]) < 0:
            C[:, n] *= -1
    return E, C, C.T @ (gj[:, None] * C)


def kp(k, N, data, band=0):
    """Energy, slope and eigenvector of the N-state k.p matrix."""
    E0, _, P = data
    H = np.diag(E0[:N] + kin * k**2 / 2) + kin * k * P[:N, :N]
    E, c = np.linalg.eigh(H)
    c = c[:, band]
    return E[band], kin * (k + c @ P[:N, :N] @ c), c


def errors(k, band, V0, data):
    ref = plane_wave_band(k, band, V0)[1]
    return {N: abs(kp(k, N, data, band)[1] / ref - 1)
            for N in range(band + 1, N_MAX + 1)}


def count_states(band=0, V0=depth):
    err = errors(k_half, band, V0, zone_centre(V0))
    assert err[N_MAX] < 0.01
    bad = [N for N, e in err.items() if e >= 0.01]
    return max(bad) + 1 if bad else band + 1


def half_trace(E):
    """Half the trace of the one-period transfer matrix."""
    def rhs(x, y):
        f = 2 / kin * (depth * np.cos(G * x) - E)
        return [y[1], f * y[0], y[3], f * y[2]]
    s = solve_ivp(rhs, (0, period), [1, 0, 0, 1], method="DOP853",
                  rtol=1e-11, atol=1e-12)
    return (s.y[0, -1] + s.y[3, -1]) / 2


data = zone_centre()
E0, C0, P = data

# zone-centre energies against Mathieu characteristic values
q = depth / (2 * E_a)
mathieu = [mathieu_a(0, q), mathieu_b(2, q), mathieu_a(2, q),
           mathieu_b(4, q), mathieu_a(4, q)]
assert np.allclose(E0[:5] / E_a, mathieu, atol=1e-7)

# momentum elements against the force relation, by quadrature in real space
x = np.arange(256) * period / 256
waves = np.exp(1j * G * np.outer(x, np.arange(-20, 21))) @ C0[:, :7]
force = waves.conj().T @ ((-depth * G * np.sin(G * x))[:, None] * waves) / 256
assert np.allclose((E0[None, :7] - E0[:7, None]) * P[:7, :7], -1j * force,
                   atol=1e-10)
assert max(abs(P[0, 2]), abs(P[1, 3]), abs(P[0, 4])) < 1e-10   # parity

# bands and velocities against the transfer matrix
slope_ref = []
for band in range(3):
    guess, slope_kp, _ = kp(k_half, N_MAX, data, band)
    E_ref = brentq(lambda E: half_trace(E) - np.cos(k_half * period),
                   guess - 0.003, guess + 0.003, xtol=1e-12)
    h = 1e-4
    dD = (half_trace(E_ref + h) - half_trace(E_ref - h)) / (2 * h)
    slope_ref.append(-period * np.sin(k_half * period) / dD)
    assert abs(guess - E_ref) < 1e-7
    assert abs(slope_kp / slope_ref[band] - 1) < 1e-5

# two-state closed form against diagonalization
gap01 = E0[1] - E0[0]
root = np.sqrt(gap01**2 / 4 + (kin * k_half * P[0, 1])**2)
two_state = kin * k_half - kin**2 * k_half * P[0, 1]**2 / root
assert abs(two_state / kp(k_half, 2, data)[1] - 1) < 1e-10

# mass sum against the curvature of the full band
terms = 2 * kin * P[0, 1:]**2 / (E0[1:] - E0[0])
inverse_mass = {N: 1 - terms[:N - 1].sum() for N in (1, 2, 3, 4, len(E0))}
k_small = 0.002 * k_edge
curvature = (plane_wave_band(k_small, 0)[0] - E0[0]) / (kin * k_small**2 / 2)
assert abs(inverse_mass[len(E0)] / curvature - 1) < 1e-3

# truncated energies fall with N
ladder = [kp(k_half, N, data)[0] for N in range(1, N_MAX + 1)]
assert np.all(np.diff(ladder) < 1e-12)

# the count, judged by the independent reference velocity
need = count_states()
assert abs(kp(k_half, need, data)[1] / slope_ref[0] - 1) < 0.01
assert abs(kp(k_half, need - 1, data)[1] / slope_ref[0] - 1) > 0.01


def folded_shift(k, N):
    """Second-order energy shift from all omitted states."""
    E, _, c = kp(k, N, data)
    W = kin * k * P[N:, :N] @ c
    HQ = np.diag(E0[N:] + kin * k**2 / 2) + kin * k * P[N:, N:]
    return -W @ np.linalg.solve(HQ - E * np.eye(len(W)), W)


dk = 1e-3 * k_edge
slope_shift = (folded_shift(k_half + dk, need)
               - folded_shift(k_half - dk, need)) / (2 * dk)
true_shift = slope_ref[0] - kp(k_half, need, data)[1]
assert abs(slope_shift - true_shift) < 0.1 * abs(true_shift)

# ---- sizes of neglected effects ----
v_model = plane_wave_band(k_half, 0)[1]
swing = 0.16                       # relative mass modulation, heavy in barriers
grid = np.arange(128) * 2 * np.pi / 128
inv_m = np.fft.fft(1 / (1 + swing * np.cos(grid))).real / 128
kinetic_shape = toeplitz(inv_m[:41])


def energy_varying_mass(k):
    p = k + G * np.arange(-20, 21)
    V = plane_wave_H(k) - np.diag(kin * p**2 / 2)
    return np.linalg.eigvalsh(kin / 2 * np.outer(p, p) * kinetic_shape + V)[0]


host_gap = 1.6                     # eV, rough


def nonparabolic_shift(k):
    c = np.linalg.eigh(plane_wave_H(k))[1][:, 0]
    T = kin * (k + G * np.arange(-20, 21))**2 / 2
    return -np.sum(c**2 * T**2) / host_gap


def slope_of(f):
    return (f(k_half + dk) - f(k_half - dk)) / (2 * dk)


mass_effect = slope_of(energy_varying_mass) / v_model - 1
nonpar_effect = slope_of(nonparabolic_shift) / v_model

kT = sc.k * 300 / sc.e
ks = (np.arange(200) + 0.5) / 200 * k_edge
levels = np.array([np.linalg.eigvalsh(plane_wave_H(k))[:8] for k in ks])
weights = np.exp(-(levels - E0[0]) / kT).sum(axis=0)
upper_fraction = weights[1:].sum() / weights.sum()


def left_band(field_kV_cm, steps):
    """Population outside band 0 after k has advanced by G."""
    eF = field_kV_cm * 1e-4        # eV/nm
    step = G / steps
    psi = np.linalg.eigh(plane_wave_H(0.0, J=6))[1][:, 0].astype(complex)
    for i in range(steps):
        w, U = np.linalg.eigh(plane_wave_H((i + 0.5) * step, J=6))
        psi = U @ (np.exp(-1j * w * step / eF) * (U.T @ psi))
    final = np.linalg.eigh(plane_wave_H(G, J=6))[1][:, 0]
    return 1 - abs(final @ psi)**2


leak_10 = left_band(10, 4000)
leak_100 = left_band(100, 4000)
assert abs(leak_100 - left_band(100, 2000)) < 0.02 * leak_100 + 1e-7

bottom_edge = np.linalg.eigvalsh(plane_wave_H(k_edge))
tau = 0.2e-12                      # s, rough scattering time

# ---- output ----
print(f"period {period:.1f} nm, V0 {depth:.3f} eV, mass {mass_ratio:.3f} m_e")
print(f"hbar^2/m = {kin:.5f} eV nm^2, E_a = {E_a:.5f} eV, V0/E_a = {depth/E_a:.3f}")
print(f"k = pi/(2a) = {k_half:.6f} 1/nm")
print("zone-centre E_0..E_4 (eV):", " ".join(f"{e:.6f}" for e in E0[:5]))
for n, m in ((0, 1), (1, 2), (0, 3), (2, 3), (1, 4), (3, 4)):
    print(f"P_{n}{m} = {P[n, m]:.6f} 1/nm")
c3 = kp(k_half, 3, data)[2]
c3 = c3 * np.sign(c3[0])
print("three-state eigenvector c_0 c_1 c_2:", " ".join(f"{c:.5f}" for c in c3))
print(f"reference velocity, band 0: {slope_ref[0]*to_cm_s:.5e} cm/s")
for N in range(1, 8):
    E, s, _ = kp(k_half, N, data)
    print(f"N={N}: E {E:.7f} eV, v {s*to_cm_s:.5e} cm/s, "
          f"error {100*(s/slope_ref[0]-1):.5f} %")
print(f"states needed for 1 % in band 0: {need}")
print(f"velocity error of N={need} from folding: {-100*slope_shift/slope_ref[0]:.5f} %")
worst = max(errors(k, 0, depth, data)[need]
            for k in np.linspace(0.02, 1, 50) * k_half)
print(f"largest error of N={need} for 0<k<=pi/(2a): {100*worst:.5f} %")
for N, r in inverse_mass.items():
    print(f"m/m* at zone centre with N={N}: {r:.6f}")
for N in (3, 5, 7):
    print(f"zone-boundary velocity, N={N}: {kp(k_edge, N, data)[1]*to_cm_s:.3e} cm/s")
for band in (1, 2):
    print(f"states needed for 1 % in band {band}: {count_states(band)}, "
          f"reference v {slope_ref[band]*to_cm_s:.4e} cm/s")
for ratio in (0.5, 1, 2, 4, 8, 16):
    print(f"V0/E_a = {ratio}: states needed in band 0: {count_states(0, ratio*E_a)}")
print(f"band 0 width {bottom_edge[0]-E0[0]:.5f} eV, "
      f"gap to band 1 {bottom_edge[1]-bottom_edge[0]:.5f} eV")
print(f"mass modulation +-{100*swing:.0f} %: velocity change {100*mass_effect:.2f} %")
print(f"quartic momentum term alone, band-edge variation omitted, host gap {host_gap} eV: velocity change {100*nonpar_effect:.2f} %")
print(f"kT at 300 K {kT:.5f} eV, carriers above band 0: {100*upper_fraction:.2f} %")
print(f"outside band 0 after one Bloch period, 10 kV/cm: {leak_10:.2e}")
print(f"outside band 0 after one Bloch period, 100 kV/cm: {leak_100:.2e}")
print(f"scattering time {tau*1e12:.1f} ps: broadening {hbar_eVs/tau:.5f} eV, "
      f"path {slope_ref[0]*to_cm_s*tau*1e7:.1f} nm")
print("done: every assertion held")
```

It prints:

```
period 10.0 nm, V0 0.120 eV, mass 0.080 m_e
hbar^2/m = 0.95250 eV nm^2, E_a = 0.04700 eV, V0/E_a = 2.553
k = pi/(2a) = 0.157080 1/nm
zone-centre E_0..E_4 (eV): -0.033233 0.181677 0.214803 0.754568 0.754675
P_01 = 0.231472 1/nm
P_12 = 0.591727 1/nm
P_03 = 0.010871 1/nm
P_23 = 0.068842 1/nm
P_14 = 0.064709 1/nm
P_34 = 1.252034 1/nm
three-state eigenvector c_0 c_1 c_2: 0.98195 -0.17862 0.06218
reference velocity, band 0: 9.02910e+06 cm/s
N=1: E -0.0214821 eV, v 2.27309e+07 cm/s, error 151.75173 %
N=2: E -0.0269252 eV, v 1.24557e+07 cm/s, error 37.95043 %
N=3: E -0.0277818 eV, v 9.07892e+06 cm/s, error 0.55176 %
N=4: E -0.0277881 eV, v 9.05977e+06 cm/s, error 0.33969 %
N=5: E -0.0277949 eV, v 9.02913e+06 cm/s, error 0.00030 %
N=6: E -0.0277949 eV, v 9.02912e+06 cm/s, error 0.00022 %
N=7: E -0.0277949 eV, v 9.02911e+06 cm/s, error 0.00011 %
states needed for 1 % in band 0: 3
velocity error of N=3 from folding: 0.55077 %
largest error of N=3 for 0<k<=pi/(2a): 0.55165 %
m/m* at zone centre with N=1: 1.000000
m/m* at zone centre with N=2: 0.525064
m/m* at zone centre with N=3: 0.525064
m/m* at zone centre with N=4: 0.524779
m/m* at zone centre with N=41: 0.524779
zone-boundary velocity, N=3: 7.415e+05 cm/s
zone-boundary velocity, N=5: 6.988e+02 cm/s
zone-boundary velocity, N=7: 9.299e-02 cm/s
states needed for 1 % in band 1: 3, reference v -5.1087e+07 cm/s
states needed for 1 % in band 2: 3, reference v 1.0950e+08 cm/s
V0/E_a = 0.5: states needed in band 0: 3
V0/E_a = 1: states needed in band 0: 3
V0/E_a = 2: states needed in band 0: 3
V0/E_a = 4: states needed in band 0: 5
V0/E_a = 8: states needed in band 0: 5
V0/E_a = 16: states needed in band 0: 7
band 0 width 0.01208 eV, gap to band 1 0.11704 eV
mass modulation +-16 %: velocity change -8.84 %
quartic momentum term alone, band-edge variation omitted, host gap 1.6 eV: velocity change -1.49 %
kT at 300 K 0.02585 eV, carriers above band 0: 0.35 %
outside band 0 after one Bloch period, 10 kV/cm: 4.44e-05
outside band 0 after one Bloch period, 100 kV/cm: 1.25e-02
scattering time 0.2 ps: broadening 0.00329 eV, path 18.1 nm
done: every assertion held
```
